# Why a Weyl Semimetal Separates Trivial and Strong Topological Insulators

## The physical situation

A narrow-gap semiconductor with strong spin–orbit coupling is tuned by pressure or composition until its band order inverts. If the crystal has an inversion centre, the gap can close at one value of the tuning parameter and reopen at once, with a strong topological insulator on the far side. In a polar crystal, time reversal still protects the two insulating phases, but the bands are spin-split at ordinary wavevectors. Can the gap still close at a single point of the path? Counting the conditions for a band touching gives the answer.

## Setting and assumptions

Let $H(\mathbf k,m)$ be a finite Bloch matrix, smooth in $\mathbf k$ and in the tuning parameter $m$, and periodic in $\mathbf k$. Electrons are treated in band theory, without disorder. Time reversal $T$ is antiunitary, $T^2=-1$, and $TH(\mathbf k,m)T^{-1}=H(-\mathbf k,m)$. A wavevector equal to its negative modulo a reciprocal vector is called a TRIM; levels there form Kramers pairs. An even number $N$ of bands is occupied, and "gap" means the direct gap $E_{N+1}(\mathbf k)-E_N(\mathbf k)$.

Where bands $N$ and $N+1$ touch, away from other bands, a smooth frame of the two states gives the block

$$h=a_0+\mathbf a(\mathbf k,m)\cdot\boldsymbol\sigma ,\qquad E_{N+1}-E_N=2|\mathbf a| .$$

Write $J=\partial\mathbf a/\partial\mathbf k$ and $\mathbf a_m=\partial\mathbf a/\partial m$. The path is called generic if

- (G1) touchings involve these two bands alone, lie away from TRIMs, and have a $3\times4$ matrix $(J,\mathbf a_m)$ of rank 3;
- (G2) along the set of touchings, $m$ has only simple maxima and minima.

**Theorem.** Let a generic path, with no symmetry beyond $T$ and lattice translations, join a trivial insulator to a strong topological insulator. Then the values of $m$ with closed gap form a nonempty finite union of closed intervals, each of positive length. Inside them, except at finitely many $m$, all touchings are Weyl points.

## Lemma 1: the counting

*Without inversion, a touching costs three conditions away from TRIMs and five at a TRIM. With inversion, it costs one at a TRIM if the two Kramers pairs have opposite parity.*

*Proof.* At ordinary $\mathbf k$ without inversion, $T$ relates $\mathbf k$ to $-\mathbf k$ and does not restrict $h$. All three components of $\mathbf a$ must vanish.

At a TRIM, take two Kramers pairs, with $\tau$ labelling the pair, $\sigma$ the spin and $T=i\sigma_yK$. Complex conjugation $K$ reverses $\tau_y$, and $T$ reverses each $\sigma_i$. The traceless $T$-even matrices are therefore

$$\tau_x,\quad\tau_z,\quad\tau_y\sigma_x,\quad\tau_y\sigma_y,\quad\tau_y\sigma_z .$$

They anticommute pairwise and square to one. With coefficients $d_j$ the energies are $\pm(\sum_jd_j^2)^{1/2}$ about the mean, so all five $d_j$ must vanish. If inversion $P=\tau_z$ also commutes with $H$, only $\tau_z$ survives: one condition. For equal parities $P$ is proportional to the identity and five remain. $\square$

With inversion, $PT$ acts at every $\mathbf k$ and squares to $-1$. The same algebra then gives five conditions at ordinary $\mathbf k$.

Now compare with the available parameters. A TRIM offers $m$ alone; ordinary wavevectors offer $(k_x,k_y,k_z,m)$. Without inversion, $5>1$ keeps the TRIMs gapped, while $4-3=1$ leaves curves of touchings. With inversion, $5>4$ forbids touchings at ordinary $\mathbf k$, while $1-1=0$ allows isolated closings at TRIMs.

**Why G1 and G2 are generic.** Near an ordinary $\mathbf k_0$, add $-\boldsymbol\varepsilon\cdot\boldsymbol\sigma$ to the block, smoothly cut off, together with its $T$ image near $-\mathbf k_0$. Touchings now solve $\mathbf a=\boldsymbol\varepsilon$. By Sard's theorem the derivative has rank 3 on this set for almost every $\boldsymbol\varepsilon$. Finitely many patches suffice, each with a perturbation too small to spoil the earlier ones. A triple touching needs eight conditions and is removed likewise.

For G2, replace $H(\mathbf k,m)$ by $H(\mathbf k,m-f(\mathbf k))$ with $f$ small and even, which preserves $T$. This changes $m$ on the curve to $m+f$. Take $f=\mathbf c\cdot(\mathbf k-\mathbf k_0)$ locally. Turning points obey $F(s,\mathbf c)=m'(s)+\mathbf c\cdot\mathbf k'(s)=0$, with $s$ the arc length. For small $\mathbf c$ this requires small $m'$, hence $\mathbf k'\neq0$ and $\partial F/\partial\mathbf c\neq0$. Sard's theorem then makes the zeros in $s$ simple for almost every $\mathbf c$. Small perturbations leave the end insulators in their phases.

## Proof of the theorem

The strong $\mathbb Z_2$ index cannot change while the gap is open. Since it differs at the two ends, the set $Z$ of touchings in $(\mathbf k,m)$ space is not empty.

By G1 and the implicit function theorem, $Z$ is locally a smooth curve. It is closed and bounded, since the Brillouin zone is a torus and $m$ runs over a finite range, and it avoids the gapped ends. A compact one-dimensional manifold without boundary is a finite union of closed loops.

By G2, $m$ is not constant on any loop. Being continuous, it covers an interval $[m_{\min},m_{\max}]$ of positive length there. The gapless values of $m$ are the union of these intervals.

Simple turning points are isolated, hence finite in number. Elsewhere $m'\neq0$, and Lemma 2 gives $\det J\neq0$: the touching is linear in all directions, a Weyl point. $\square$

## Lemma 2: birth in pairs

*The chirality $\chi=\operatorname{sign}\det J$ flips along a loop where $m$ turns, and nowhere else.*

*Proof.* Differentiating $\mathbf a(\mathbf k(s),m(s))=0$ gives $J\mathbf k'+\mathbf a_mm'=0$. Because $J\operatorname{adj}J=\det J$, a solution is

$$m'=\lambda\det J,\qquad \mathbf k'=-\lambda\,(\operatorname{adj}J)\,\mathbf a_m .$$

Rank 3 makes this the only direction, and not zero. A change of frame rotates $\mathbf a$ properly and leaves $\det J$ unchanged at a touching, so $\lambda$ keeps its sign along the loop. Hence $m'$ and $\det J$ change sign together. $\square$

At a turning point $(\mathbf k_c,m_c)$, $J$ has rank 2. Let $J\mathbf n=0$ and $\mathbf l^{\mathsf T}J=0$, and let $q_3$ be the displacement along $\mathbf n$. The two other displacements are of order $q_3^2$ and $\delta m=m-m_c$. Projecting $\mathbf a=0$ on $\mathbf l$ removes their linear terms:

$$0=\beta q_3^2-\gamma\,\delta m+\dots,\qquad \beta=\tfrac12\,\mathbf l\cdot\partial_{\mathbf n}^2\mathbf a,\quad \gamma=-\mathbf l\cdot\mathbf a_m .$$

Thus $q_3=\pm(\gamma\,\delta m/\beta)^{1/2}$: two nodes of opposite chirality on one side of $m_c$, none on the other. Rank 3 ensures $\gamma\neq0$, and G2 ensures $\beta\neq0$.

**At least four nodes.** In the frame of time-reversed states, the block at $-\mathbf k_0-\mathbf q$ is the complex conjugate of that at $\mathbf k_0+\mathbf q$. Conjugation reverses $a_y$, and the change $\mathbf q\to-\mathbf q$ reverses three columns of $J$. The determinant gains $(-1)(-1)^3=+1$, so the nodes at $\pm\mathbf k_0$ have equal chirality. The total chirality vanishes, because the integer Berry flux through a plane of fixed $k_z$ jumps by the charge of each node passed and must return to its value across the zone. A pair $\pm\mathbf k_0$ therefore needs a compensating pair.

## How the strong index changes

In an insulator the strong index is $\nu(k_i=0)+\nu(k_i=\pi/a)$ modulo 2, where $\nu$ is the $\mathbb Z_2$ index of a plane and any axis $i$ gives the same answer. A plane offers two momenta and $m$, against three conditions, so it generically closes its gap at isolated $m$.

**Lemma 3.** *If the curve of touchings crosses such a plane transversally at one pair $\pm\mathbf k$, the plane's index flips.*

*Proof.* With a time-reversal-symmetric gauge on the boundary of half the plane,

$$\nu=\frac1{2\pi}\left[\oint_{\partial}\mathcal A-\int_{\rm half}\mathcal F\right]\bmod2 ,$$

where $\mathcal A$ and $\mathcal F$ are the Berry connection and curvature summed over occupied bands. Choose the half so that its boundary misses the touching. One member of the pair lies inside, where a two-dimensional Dirac mass changes sign and $\int\mathcal F$ jumps by $\pm2\pi$. The boundary stays gapped, and its term is continuous modulo $4\pi$. Hence $\nu$ changes by one. $\square$

The planes normal to $x$ and those normal to $y$ are in general crossed at different $m$. Between these values they give contradictory strong indices, which no insulator allows. The contradiction is sufficient for nodes, not necessary.

## A solvable model

Take orbitals $\tau$ of opposite parity on an orthorhombic lattice with equal spacings $a$:

$$H=M\tau_z+\tau_x\,\mathbf h\cdot\boldsymbol\sigma+b\,\tau_y\sigma_z,\qquad h_i=\frac{A_i}{a}\sin k_ia,$$

$$M=m+\sum_i\frac{2B_i}{a^2}(1-\cos k_ia),\qquad B_i>0 .$$

The energy $b>0$ represents a polar distortion along $z$: it is even under $T$ and odd under $P=\tau_z$.

**Spectrum.** Terms containing $\tau_z$ anticommute with the other two. From $\tau_x\tau_y=i\tau_z=-\tau_y\tau_x$, the remaining cross term is

$$b\{\tau_x\mathbf h\cdot\boldsymbol\sigma,\tau_y\sigma_z\}=ib\tau_z[\mathbf h\cdot\boldsymbol\sigma,\sigma_z]=2b\,\tau_z(h_x\sigma_y-h_y\sigma_x),$$

using $[\sigma_x,\sigma_z]=-2i\sigma_y$ and $[\sigma_y,\sigma_z]=2i\sigma_x$. The operator $\tau_z(h_x\sigma_y-h_y\sigma_x)$ has eigenvalues $\pm S$, with $S^2=h_x^2+h_y^2$. Adding the squares $M^2+\mathbf h^2+b^2$ gives

$$E^2=M^2+h_z^2+(S\pm b)^2 .$$

The gap closes where $M=0$, $h_z=0$ and $S=b$: three conditions. For the parameters below and $m>-1$ eV, $M$ is positive at the solutions of $h_z=0$, $S=b$ near the zone boundary, which leaves $k_z=0$ and a ring about $\mathbf k=0$.

**Window edges.** For $A_x=A_y=A$ put $\rho=ba/A$ and $u=\sin^2k_xa$, so that $\sin^2k_ya=\rho^2-u$. Setting $M=0$ on the ring gives

$$m(u)=-\frac{2}{a^2}\left[B_x(1-\sqrt{1-u})+B_y(1-\sqrt{1-\rho^2+u})\right],$$

$$\frac{dm}{du}=-\frac1{a^2}\left[\frac{B_x}{\sqrt{1-u}}-\frac{B_y}{\sqrt{1-\rho^2+u}}\right].$$

If $B_x$ exceeds $B_y/\sqrt{1-\rho^2}$, $m$ is monotonic between the axes, and the edges are

$$m_i=-\frac{2B_i}{a^2}\left(1-\sqrt{1-\rho^2}\right)\approx-\frac{B_ib^2}{A^2},\qquad i=x,y .$$

As $m$ falls, pairs are born at $m_y$ on the $k_y$ axis, move along the ring, and annihilate at $m_x$ on the $k_x$ axis with partners from the other pair. The loop crosses $k_x=0$ in one pair at $m_y$, and $k_y=0$ in one pair at $m_x$; the planes at $\pi/a$ stay gapped. For $m>0$, $M$ is positive everywhere, and $\mathbf h$ and $b$ can be switched off without closing the gap, so the insulator is trivial. By Lemma 3, the one below $m_x$ is strong.

**The inversion-symmetric limit.** At $b=0$, $E^2=M^2+\mathbf h^2$, and near $m=0$ the gap closes at $m=0$, $\mathbf k=0$ alone. The transition is direct. In the $(b,m)$ plane the semimetal is a wedge that starts there and widens as $b^2$.

**When the leading width vanishes.** For small $b$ and unequal slopes, let $w=A_x^2k_x^2/b^2$ be the share of the $x$ term on the ring. Then

$$m=-b^2\left[w\frac{B_x}{A_x^2}+(1-w)\frac{B_y}{A_y^2}\right].$$

If $B_x/A_x^2=B_y/A_y^2$, the whole ring closes at one $m$ to this order. G2 fails because the long-wavelength model has gained a continuous symmetry. For $B_x=B_y=B$ and $A_x=A_y=A$ the lattice restores a window. Its edges are at $u=0$ and $u=\rho^2/2$, and $1-\sqrt{1-x}\approx x/2+x^2/8$ gives

$$\text{width}\approx\frac{2B}{a^2}\left(\frac{\rho^4}{8}-\frac{\rho^4}{16}\right)=\frac{Ba^2b^4}{8A^4}.$$

**Pinned nodes.** A twofold rotation about $z$ combined with $T$ squares to $+1$ and maps the plane $k_z=0$ to itself point by point. It makes the two-level block real, leaving two conditions for $(k_x,k_y,m)$, so the curve can stay in that plane.

## Worked example

Take $a=1.0$ nm, $b=0.10$ eV, $A_x=A_y=0.3$ and $A_z=0.2$ eV nm, $B_x=0.6$ and $B_y=B_z=0.3$ eV nm². Pressure $p$ acts through $m=0.15\ \text{eV}-(0.05\ \text{eV/GPa})\,p$, the other parameters being held fixed.

Here $\rho=0.3333$ and $1-\sqrt{1-\rho^2}=0.0572$, so

$$m_y=-0.6\times0.0572\ \text{eV}=-34.3\ \text{meV},\qquad m_x=-1.2\times0.0572\ \text{eV}=-68.6\ \text{meV}.$$

The window is 34.3 meV wide. In pressure it runs from $(0.15+0.0343)/0.05=3.69$ GPa to $(0.15+0.0686)/0.05=4.37$ GPa. Following the touchings numerically from the Hamiltonian gives edges at $-34.32$ and $-68.63$ meV. With $b$ halved, the traced width is 8.39 meV, close to a quarter; the small deviation comes from the $b^4$ terms.

At mid-window, $m=-51.5$ meV, the nodes lie at $|k_x|=0.243$ and $|k_y|=0.233$ nm⁻¹. Berry flux through small spheres gives charge $+1$ at $(+,+)$ and $(-,-)$, and $-1$ at $(+,-)$ and $(-,+)$, as $T$ requires.

Near birth, $u\approx(k_xa)^2$ and the slope $dm/du$ at $u=0$ give

$$k_x=\left[\frac{m_y-m}{B_x-B_y/\sqrt{1-\rho^2}}\right]^{1/2}.$$

At 0.1 meV past the edge this is $(10^{-4}/0.282)^{1/2}=0.0188$ nm⁻¹. The numerical nodes lie at 0.0188 and, at 0.4 meV, 0.0377 nm⁻¹: four times the distance in $m$ doubles the separation.

**Removing the other symmetries.** One random set of $T$-preserving terms, of scale 10 meV, removes the rotation and mirrors. The window survives, from $-33.0$ to $-59.2$ meV, and the nodes leave the plane, reaching $|k_z|=0.049$ nm⁻¹. At $\mathbf k=0$ the gap never falls below 190 meV as $m$ varies, in line with Lemma 1. The chirality flips four times around the loop.

The loop crosses $k_x=0$ at $-33.1$ meV and $k_y=0$ at $-59.1$ meV. The strong index read from the two sets of planes is 0/0 above the window, 1/0 at $m=-46.1$ meV and 1/1 below. The crossings lie slightly inside the edges, so in two slivers of less than 0.1 meV nodes exist although the readings agree.

## Beside a real polar semiconductor

The gap of 0.33 eV at zero pressure and its closing at a few GPa are roughly in the regime of BiTeI, but the window is no prediction for that crystal. BiTeI has a threefold axis, which makes the linear in-plane slopes and the quadratic in-plane part of $M$ isotropic. In a model of the present type this removes the leading $b^2$ width and leaves higher-order warping to set the window. The value $a=1.0$ nm is also larger than the in-plane spacing, a few tenths of a nanometre; for the anisotropic parameters used above it matters little, since the small-$b$ edges, $-33.3$ and $-66.7$ meV, differ from the lattice ones by about 3%. A window set by warping alone depends strongly on $a$, as the factor $a^2$ in the isotropic width already shows.

Other omissions can be sized for the model:

- Raising $A_y$ by 10% widens the window from 34.3 to 40.4 meV; the random terms above narrow it to 26.1 meV.
- A particle–hole asymmetry $\sum_i(2C_i/a^2)(1-\cos k_ia)$ multiplies the identity and cannot move the touchings. With $C_x=0.15$, $C_y=0.05$ eV nm² and $C_z=0$, the largest ratio of tilt to cone slope at mid-window is 0.35. Below one, the cone is not overtilted.
- Without the asymmetry term, the lowest saddle between nodes at mid-window lies 10.2 meV above them (with it, about 9 meV in the conduction band and 7 meV in the valence band), against a thermal energy of 25.9 meV at 300 K. Room-temperature carriers therefore do not resolve separate cones.
- An assumed band-edge drift of 0.05 meV/K, taken as linear, shifts $m$ by 15 meV over 300 K. That is 0.30 GPa, nearly half the window. The assumed rate is modest: gaps of narrow-gap semiconductors often drift by a few tenths of a meV/K, which would shift $m$ by as much as the whole window or more.

A pressure spread of 0.1 GPa across a sample would smear $m$ by 5 meV. Such a spread, and a thermal energy comparable with the window's width, both blur its edges in measurements that average over the sample and over thermally excited carriers.

## Limits of the statement

Inversion removes the theorem's premise. Further crystal symmetries change the count: they may pin nodes, as here, or turn them into nodal lines. The theorem sets no lower bound on the width, which vanishes with $b$ in the model. Nor does it place the Fermi level at the nodes: other bands may add pockets, and then "Weyl semimetal" describes the touching of the two bands, not the carrier density. The numerical output below lists the main parameters.

## Numbers as computed

```
codimension, two levels, ordinary k: 3
codimension, two levels, C2T plane: 2
codimension, Kramers pairs at TRIM, T only: 5
codimension, TRIM, T and P, opposite parity: 1
codimension, TRIM, T and P, equal parity: 5
codimension, ordinary k with PT: 5
a = 1.0 nm; b = 0.10 eV
A_x, A_y, A_z = [0.3 0.3 0.2] eV nm
B_x, B_y, B_z = [0.6 0.3 0.3] eV nm^2
m at zero pressure = 0.15 eV; fall = 0.05 eV/GPa
smallest direct gap at zero pressure = 0.332 eV
b a/A_x = 0.3333
window edges, formula: m = -34.31 and -68.63 meV
window edges, traced:  m = -34.32 and -68.63 meV
edges, small-b form: -33.33 and -66.67 meV
window width = 34.31 meV
traced width at b/2 = 8.39 meV
window in pressure: 3.69 to 4.37 GPa
gap 5 meV above / below window = 8.20 / 5.72 meV
mid-window m = -51.47 meV
mid-window node |kx|, |ky| = 0.2432, 0.2325 1/nm
charges at (+,+), (-,-), (+,-), (-,+): [1, 1, -1, -1]
cone slopes at node = [0.4277 0.2    0.0684] eV nm
kx of new node 0.1 / 0.4 meV past birth = 0.01884 / 0.03766 1/nm
GENERIC CASE: size of extra terms = 10 meV
smallest gap at k = 0 over all m = 190.06 meV
window: m = -33.04 to -59.16 meV
gap 5 meV above / below = 8.24 / 6.02 meV
chirality flips on the loop = 4; |winding| about kz axis = 1.000
largest |kz| on the loop = 0.0487 1/nm
curve crosses kx=0 at m = -33.11 meV, ky=0 at -59.08 meV
strong index above window from kx / ky planes: 0 / 0
strong index inside window from kx / ky planes: 1 / 0
strong index below window from kx / ky planes: 1 / 1
m inside = -46.10 meV; coarser-mesh indices: 1 / 0
NEGLECTED EFFECTS
A_y = 0.33 eV nm: width = 40.42 meV
asymmetry C_x, C_y = [0.15 0.05] eV nm^2: tilt ratio = 0.352
saddle energy on kx / ky axis = 10.21 / 13.79 meV
thermal energy at 300 K = 25.85 meV
assumed drift of m = 0.05 meV/K
drift over 300 K = 15.0 meV = 0.30 GPa
```
